**Question.** An electron moves from a donor to an acceptor a large distance $R$ away. The two ions attract each other, so the excitation energy should contain $-1/R$. Why does adiabatic semilocal time-dependent density functional theory (TDDFT) return an orbital energy difference without this term, and how much of it comes back when a fraction $c$ of exact exchange is mixed in?

**Answer.**

## What the energy should be

Hartree atomic units are used throughout. Let both fragments be neutral and spherical, and let the donor and acceptor orbitals be s-type. The exact transfer energy compares two separated ions with two separated neutral fragments:

$$\omega_{\rm exact}=\left[E(D^+)+E(A^-)-\frac1R\right]-\left[E(D)+E(A)\right]=I-A-\frac1R .$$

Here $I$ is the donor's ionization energy and $A=E(A)-E(A^-)$ the acceptor's electron affinity. Each ion also polarizes the other. Its field is of order $R^{-2}$ and the induced energy is quadratic in the field, so this correction is of order $R^{-4}$.

The attraction is between two charge clouds: the hole $\phi_d^2$ left in the donor orbital and the electron $\phi_a^2$ in the acceptor orbital. The question is whether linear response ever lets these clouds interact.

## The mechanism: charge moves at second order

Take real orbitals and rotate one occupied orbital by a small angle $\theta$:

$$\psi=\cos\theta\,\phi_d+\sin\theta\,\phi_a .$$

Its density changes by

$$\delta n=\psi^2-\phi_d^2=\sin 2\theta\,\phi_d\phi_a+\sin^2\theta\,(\phi_a^2-\phi_d^2).$$

The first term is linear in $\theta$ but contains the product $\phi_d\phi_a$, which is tiny everywhere at large $R$. The second term is the transferred charge, and it is quadratic in $\theta$.

Write $(pq|rs)$ for the Coulomb repulsion between the charge distributions $\phi_p\phi_q$ and $\phi_r\phi_s$. The interaction of the density change with itself is $\frac12(\delta n|\delta n)$. Its $\theta^2$ part is $\frac12(2\theta)^2(da|da)=2\theta^2(da|da)$. The attraction sits in the square of the second term,

$$\tfrac12\theta^4(\phi_a^2-\phi_d^2\,|\,\phi_a^2-\phi_d^2)\ni-\theta^4(dd|aa),$$

which is of fourth order. Linear response knows the energy only to order $\theta^2$, so it misses this term. A calculation that transfers the whole electron, $\sin^2\theta=1$, does contain $-(dd|aa)$ in its Hartree energy, even with a semilocal functional.

Exact exchange depends on the density matrix $\gamma(\mathbf r,\mathbf r')=\psi(\mathbf r)\psi(\mathbf r')$, whose first-order change is

$$\delta\gamma=\theta\,[\phi_a(\mathbf r)\phi_d(\mathbf r')+\phi_d(\mathbf r)\phi_a(\mathbf r')].$$

This is not small: $\mathbf r$ may lie on one fragment and $\mathbf r'$ on the other. Inserting it in $E_x=-\frac12\iint\gamma^2/|\mathbf r-\mathbf r'|$ gives

$$-\tfrac12\theta^2[2(dd|aa)+2(da|da)]=-\theta^2[(dd|aa)+(da|da)].$$

The two squares give $(dd|aa)$ and the cross term gives $(da|da)$. The electron-hole attraction now appears at the order that linear response keeps.

## From the equation of motion to the formula

Let the functional contain $c$ times exact exchange and $1-c$ times local exchange. The one-particle density matrix $P$ of a given spin obeys $i\dot P=[F[P],P]$. "Adiabatic" means that $F$ depends on $P$ at the same instant, without memory.

Linearize about the ground state, where $F$ is diagonal with eigenvalues $\varepsilon_p$ and $P$ is 1 for occupied and 0 for empty orbitals. For occupied $d$ and empty $a$,

$$i\,\delta\dot P_{ad}=(\varepsilon_a-\varepsilon_d)\delta P_{ad}+\delta F_{ad},$$
$$i\,\delta\dot P_{da}=-(\varepsilon_a-\varepsilon_d)\delta P_{da}-\delta F_{da}.$$

With time dependence $e^{-i\omega t}$, call the two sets of amplitudes $X$ and $Y$. Since $\delta F$ is linear in both,

$$\omega X=\mathbf M X+\mathbf N Y,\qquad -\omega Y=\mathbf N X+\mathbf M Y .$$

The diagonal element of $\mathbf M$ is $\varepsilon_a-\varepsilon_d+\partial F_{ad}/\partial P_{ad}$. Its pieces are:

- Hartree: $F^H_{pq}=\sum_{rs}(pq|rs)P_{rs}$, so the derivative is $(da|da)$.
- Exact exchange: $F^x_{pq}=-c\sum_{rs}(pr|sq)P_{rs}$. Setting $p=r=a$ and $q=s=d$ gives $-c(dd|aa)$.
- Local exchange: the derivative is $(1-c)K_x$, with $K_x=\int\phi_d^2\phi_a^2 f_x\,d^3r$ and $f_x=\partial v_x/\partial n_\sigma$, where $n_\sigma$ is the density of the spin being excited.

Therefore

$$M=\varepsilon_a-\varepsilon_d+(da|da)+(1-c)K_x-c(dd|aa).$$

The element $N=\partial F_{ad}/\partial P_{da}$ has $r=d$, $s=a$ in the exchange term, which gives $-c(da|da)$. Hence $N=(1-c)[(da|da)+K_x]$.

For one pair, adding and subtracting the two response equations gives $\omega(X-Y)=(M+N)(X+Y)$ and $\omega(X+Y)=(M-N)(X-Y)$. Their product is $\omega^2=M^2-N^2$. If $N$ vanishes, $\omega=M$.

## Why the semilocal terms vanish

**Hartree.** The element $(da|da)$ is the self-repulsion of $\phi_d\phi_a$. It is at most $T=\int|\phi_d\phi_a|\,d^3r$ times the largest potential made by $|\phi_d\phi_a|$. That potential stays finite, because by the Cauchy–Schwarz inequality it is no larger than the geometric mean of the potentials of $\phi_d^2$ and $\phi_a^2$. For exponentially localized orbitals $T$ falls exponentially, and so does $(da|da)$.

**Local exchange.** Here one must be careful, because the kernel diverges where the density vanishes. Local spin-density exchange is

$$E_x=-\frac32\left(\frac3{4\pi}\right)^{1/3}\sum_\sigma\int n_\sigma^{4/3}\,d^3r .$$

One derivative gives $v_x=-3k\,n_\sigma^{1/3}$ and a second gives $f_x=-k\,n_\sigma^{-2/3}$, with $k=\frac49\cdot\frac32(3/4\pi)^{1/3}$. Since $d$ is occupied, $n_\sigma\ge\phi_d^2$, so $n_\sigma^{-2/3}\le|\phi_d|^{-4/3}$ and

$$|K_x|\le k\int|\phi_d|^{2/3}\phi_a^2\,d^3r .$$

The divergence has removed part of the donor's decay, but not all of it. Suppose $|\phi_d|\le Ce^{-\kappa r_d}$, with $r_d$ measured from the donor and $s$ from the acceptor. Because $r_d\ge R-s$,

$$|K_x|\le k\,C^{2/3}e^{-2\kappa R/3}\int\phi_a^2\,e^{2\kappa s/3}\,d^3r .$$

The last integral is finite if $\phi_a$ decays faster than $e^{-\kappa s/3}$. For exponential orbitals with $\kappa=1$ bohr$^{-1}$, quadrature between 20 and 30 bohr gives a decay rate of 0.665 bohr$^{-1}$ for the first bound, against the predicted $2/3$.

**Other semilocal kernels.** A local kernel acts at a single point, so its matrix element is $\int\phi_d^2\phi_a^2 f\,d^3r$. If $|f|\le f_{\max}$, this is at most $f_{\max}S$ with $S=\int\phi_d^2\phi_a^2\,d^3r$, which falls exponentially. To supply $-1/R$ the kernel would need $f_{\max}\ge1/(RS)$, which grows exponentially with $R$. Gradient terms contain $\nabla(\phi_d\phi_a)$ in place of $\phi_d\phi_a$ and obey the same kind of bound when their coefficients are bounded. Such growth is necessary but not sufficient, because the matrix element can still vanish. Locality alone is thus not the whole argument: for a kernel that diverges in the density tails, the matrix element itself must be bounded. The proof above does this for local exchange. Other functionals need their own check.

## What exact exchange leaves behind

By the shell theorem, two non-overlapping spherical unit clouds repel as points, so $(dd|aa)\to1/R$. Hence

$$\boxed{\;\omega\to\varepsilon_a-\varepsilon_d-\frac cR\;}$$

Other pairs do not change this limit, provided the transfer state is not nearly degenerate with another state:

- Mixing with a second acceptor orbital $a'$ involves $-c(dd|aa')$. The $1/R$ part vanishes because $\phi_a$ and $\phi_{a'}$ are orthogonal. What remains is a dipole in the hole's field, of order $R^{-2}$, which shifts the energy at order $R^{-4}$. A second donor orbital acts in the same way.
- Mixing with local excitations requires an overlap between the fragments and is exponentially small.

The physical reading is simple. The energy $\varepsilon_a$ belongs to an electron added while the donor is still neutral, so it includes repulsion from the electron in $\phi_d$. In the excitation that electron has left, because it is the one that moved. Exact exchange removes the spurious repulsion in proportion to $c$.

The result also holds for spherical fragments with net charges $q_D$ and $q_A$. The electrostatic energy changes by $[(q_D+1)(q_A-1)-q_Dq_A]/R=(q_A-q_D-1)/R$. The orbital levels shift by $-q_D/R$ for $\varepsilon_a$ and $-q_A/R$ for $\varepsilon_d$, so the gap already carries $(q_A-q_D)/R$. The missing part is again $-1/R$, and the response again supplies $-c/R$. Permanent dipoles and higher multipoles would add higher inverse powers of $R$.

## Numbers: two hydrogen atoms

Put the spin-up electron on the left atom and the spin-down electron on the right. Moving the up electron to the right makes H$^+$ and H$^-$; the mirror transfer of the down electron has the same energy. This degeneracy is harmless: without correlation the two spins couple only through a Hartree integral $(da|d'a')$ of two overlap densities, so the splitting is exponentially small. Both atoms are neutral and spherical. The functional is $c$ times exact exchange plus $1-c$ times local exchange, without correlation, in the cc-pVDZ basis. Full configuration interaction (CI) in this basis is the reference.

The basis gives $I=0.49928$ and $A=-0.02942$ hartree. The negative affinity shows that these compact functions confine the added electron, so the intercepts below describe this basis and not real hydrogen. The reference intercept is

$$I-A=0.49928+0.02942=0.52870\ \text{hartree}.$$

At $R=16$ bohr the attraction is $1/16=0.06250$ hartree (1.701 eV). The expected energy is $0.52870-0.06250=0.46620$ hartree, and full CI gives 0.46619 hartree (12.686 eV).

The full response equations, with all orbital pairs, give the following. Gaps are taken at 40 bohr, slopes are fitted from 16 to 40 bohr, and energies are in hartree.

| $c$ | gap | slope against $1/R$ | $\omega$ at 16 bohr |
|---|---:|---:|---:|
| 0 | 0.30679 | −0.0003 | 0.30678 |
| 0.25 | 0.37141 | −0.2500 | 0.35578 |
| 0.50 | 0.43721 | −0.5000 | 0.40595 |
| 1 | 0.57263 | −1.0001 | 0.51012 |
| full CI | – | −1.0002 | 0.46619 |

For $c=0.25$ the formula reads $0.37141-0.25\times0.06250=0.35578$ hartree, as found. The slope follows the exchange fraction in every response row.

The intercept is a separate matter. With $c=0$ the gap lies $0.30679-0.52870=-0.22191$ hartree from the exact intercept. The missing attraction contributes $+0.06250$ hartree. Together they give an error of $-0.15941$ hartree at 16 bohr, so the transfer energy is 8.348 eV instead of 12.686 eV. The two errors partly cancel here, and the total error grows in size as $R$ increases.

With $c=1$, which is Hartree–Fock, the slope is right but the energy is 0.04393 hartree too high. The donor level is not to blame: for a one-electron atom exact exchange cancels the self-repulsion, so $\varepsilon_d=-I$. That leaves $\varepsilon_a=0.57263-0.49928=0.07335$ hartree, above the reference $-A=0.02942$ hartree. It must lie above, because it describes H$^-$ by one determinant with an unrelaxed 1s orbital, and the variational principle puts such an energy no lower than the full CI one.

Between $c=0.5$ and $c=1$ the error at 16 bohr changes sign. A fraction tuned to remove it there would still have slope $-c$, and would therefore go wrong at other distances.

## How far apart is far enough?

With one electron of each spin, $n_\sigma=\phi_d^2$ and the bound on $K_x$ becomes an equality. The same density tail also lowers the acceptor level, through the potential $-3k|\phi_d|^{2/3}$. To first order this shifts the gap by

$$-3k(1-c)\int|\phi_d|^{2/3}\phi_a^2\,d^3r=3(1-c)K_x .$$

For $c=0$ at 12 bohr, $K_x=-2.17\times10^{-4}$ hartree. The predicted gap shift relative to 40 bohr is $-6.517\times10^{-4}$ hartree, and the computed one is $-6.516\times10^{-4}$ hartree. Here local exchange still bends the curve slightly, though $K_x$ is about 380 times smaller than $1/R=0.0833$ hartree. At 16 bohr it has fallen to $-3.8\times10^{-6}$ hartree, while $(dd|aa)$ is 0.062500 hartree. These values of $K_x$ belong to this basis, whose Gaussian functions do not reproduce an exponential density tail. With a true exponential tail $K_x$ can be larger at the same distance.

The program also prints the corresponding PBE exchange element. Its quadrature in the density tail is not converged from 10 bohr on, so neither the digits nor the positive sign printed at 12 bohr should be given a physical meaning. The element does become negligible beside $1/R$. This is a check of one matrix element, not a full PBE response calculation.

At 8 bohr all four parts of $M$ can be seen. For $c=0.25$, in hartree,

$$0.364795+0.000250-0.002245-0.031352=0.331448 .$$

These are the gap, Hartree, local exchange and exact exchange. The response matrix gives 0.331449 hartree, which agrees within the rounding of the terms.

## Which exchange fraction matters

A range-separated hybrid splits $1/r$ into a long-range part $\operatorname{erf}(\mu r)/r$ and a short-range part $\operatorname{erfc}(\mu r)/r$, with exchange fractions $c_{\rm LR}$ and $c_{\rm SR}$. The term $-c(dd|aa)$ becomes

$$-c_{\rm LR}\,(dd|\tfrac{\operatorname{erf}(\mu r)}r|aa)-c_{\rm SR}\,(dd|\tfrac{\operatorname{erfc}(\mu r)}r|aa)\to-\frac{c_{\rm LR}}R ,$$

because $\operatorname{erfc}(\mu r)$ vanishes at large separation. With $\mu=0.3$ bohr$^{-1}$ and $R=12$ bohr, the long-range integral is 0.083330 hartree and the short-range one $3.6\times10^{-6}$ hartree.

This guides the choice of method. A semilocal response needs only the first-order change in density, but that change is exponentially small at large separation. Unless the kernel diverges so strongly in the density tails that its matrix element stays of order $1/R$, the slope requires the nonlocal exchange contraction with the density matrix, and the full slope requires $c_{\rm LR}=1$. The short-range fraction can then be chosen on other grounds. A correct slope still does not guarantee a correct energy: the gap must also approach $I-A$. The accompanying numerical check tests the slopes, the individual integrals and the tail correction.

## Numerical output

The program is published apart. Its output:

```
H...H, basis cc-pvdz ; energies in hartree, distances in bohr
Ionization energy I of H in this basis: 0.49928 hartree
Electron affinity A of H in this basis: -0.02942 hartree
Exact intercept I - A: 0.52870 hartree
Exact transfer energy (full CI), hartree:
  R=16 bohr: 0.46619; R=20 bohr: 0.47870; R=28 bohr: 0.49298; R=40 bohr: 0.50370
Exact slope against 1/R: -1.0002 hartree bohr
Full response: c = exact-exchange fraction
c=0.00: orbital gap at R=40 bohr 0.30679 hartree, slope -0.0003 hartree bohr
  omega, hartree: R=16 bohr: 0.30678; R=20 bohr: 0.30679; R=28 bohr: 0.30679; R=40 bohr: 0.30679
c=0.25: orbital gap at R=40 bohr 0.37141 hartree, slope -0.2500 hartree bohr
  omega, hartree: R=16 bohr: 0.35578; R=20 bohr: 0.35891; R=28 bohr: 0.36248; R=40 bohr: 0.36516
c=0.50: orbital gap at R=40 bohr 0.43721 hartree, slope -0.5000 hartree bohr
  omega, hartree: R=16 bohr: 0.40595; R=20 bohr: 0.41221; R=28 bohr: 0.41935; R=40 bohr: 0.42471
c=1.00: orbital gap at R=40 bohr 0.57263 hartree, slope -1.0001 hartree bohr
  omega, hartree: R=16 bohr: 0.51012; R=20 bohr: 0.52262; R=28 bohr: 0.53691; R=40 bohr: 0.54763
Integrals with the c=0 orbitals, hartree:
R=8 bohr: (da|da) 3.041e-04, local kernel -3.390e-03, PBE exchange kernel -5.369e-03
  (dd|aa) 0.125496, 1/R 0.125000
R=10 bohr: (da|da) 9.008e-06, local kernel -9.637e-04, PBE exchange kernel -2.970e-03
  (dd|aa) 0.100016, 1/R 0.100000
R=12 bohr: (da|da) 9.177e-08, local kernel -2.172e-04, PBE exchange kernel 2.642e-04
  (dd|aa) 0.083333, 1/R 0.083333
R=16 bohr: (da|da) 3.777e-13, local kernel -3.793e-06, PBE exchange kernel -4.140e-06
  (dd|aa) 0.062500, 1/R 0.062500
Gap change relative to R=40 bohr, c=0, hartree:
  R=10 bohr: computed -2.884e-03, three times kernel element -2.891e-03
  R=12 bohr: computed -6.516e-04, three times kernel element -6.517e-04
Diagonal response element, c=0.25, R=8 bohr, hartree:
  gap 0.364795, Hartree 0.000250, local exchange -0.002245, exact exchange -0.031352
  sum 0.331449, response code 0.331449
Range separation, mu=0.3 1/bohr; parts of (dd|aa), hartree:
  R=8 bohr: long range 0.124476, short range 1.019e-03
  R=12 bohr: long range 0.083330, short range 3.589e-06
Exponential orbitals, kappa=1.0 1/bohr: kernel bound 5.571e-07 (R=20 bohr), 7.182e-10 (R=30 bohr) hartree
  decay rate 0.6654, predicted 2 kappa/3 = 0.6667 1/bohr
Main results at R=16 bohr:
  c=0.00: 0.30678 hartree = 8.348 eV
  c=0.25: 0.35578 hartree = 9.681 eV
  c=0.50: 0.40595 hartree = 11.047 eV
  c=1.00: 0.51012 hartree = 13.881 eV
  exact: 0.46619 hartree = 12.686 eV
  attraction 1/R: 0.06250 hartree = 1.701 eV
all tests passed
```
